# Recoil Energy Spectrum of a Loss-Free Equal-Mass Hard-Sphere Collision Cascade, part 2

An atom set moving inside a solid, the primary, has energy $E$. It strikes other atoms, which strike others in turn. We ask how many atoms are struck in the whole cascade, and with what energies. A struck atom is a recoil, and $T$ is its energy just after it was struck. The primary is not counted. Energies are in eV, and $T_0$ is a counting threshold.

In the loss-free model all atoms are smooth, elastic hard spheres of equal mass, placed at random in a medium without a surface. Collisions involve two atoms, the struck one at rest beforehand. An atom of energy $E$ transfers an energy $T'$ that is uniform on $(0,E)$, and keeps $E-T'$. An atom's energy later in the cascade is written $E'$.

$F(E,T)\,dT$ is the mean number of recoils with initial energy between $T$ and $T+dT$, summed over the entire cascade. It obeys

$$
F(E,T)=\frac1E+\frac1E\int_0^E
\left[F(E-T',T)+F(T',T)\right]dT',\qquad E>T,
$$

with the solution

$$
F(E,T)=\frac{E}{T^2},\qquad 0<T<E.
$$

Marching the equation numerically at $T=10$ eV, from $E=10$ to 1000 eV, reproduced this solution.

The mean number of recoils above $T_0$ and the sum of their initial energies are

$$
N(E)=\frac E{T_0}-1,\qquad S(E)=E\ln\frac E{T_0}.
$$

$S$ can exceed $E$, because energy passed on to further recoils is counted again. The primary alone makes $\ln(E/T_0)$ direct recoils above $T_0$.

Recoils with $n$ earlier collisions on the branch leading back to the primary have density

$$
F_n(E,T)=\frac{(2L)^n}{n!\,E},\qquad L=\ln(E/T).
$$

At given $T$, the mean of $n$ is $2\ln(E/T)$, which is 9.2 for $E/T=100$.

### Where the energy is

A proper energy balance counts the atoms leaving a collision, not just the recoils. A collision of an atom with energy $E'$ produces a struck atom with density $1/E'$ in energy and a continuing atom with the same density. The two kinds therefore have equal mean spectra throughout the cascade. If $Q(E,\varepsilon)$ is the density of atoms emerging from collisions with energy $\varepsilon$, then

$$
Q(E,\varepsilon)=2F(E,\varepsilon)=\frac{2E}{\varepsilon^2},\qquad 0<\varepsilon<E.
$$

This can be checked by a balance over parents. Atoms at $\varepsilon$ come from the primary's first collision or from a later collision of an atom with energy $E'>\varepsilon$:

$$
\frac2E+\int_\varepsilon^E\frac2{E'}\,\frac{2E}{E'^2}\,dE'
=\frac2E+2E\left(\frac1{\varepsilon^2}-\frac1{E^2}\right)
=\frac{2E}{\varepsilon^2}.
$$

Now stop following an atom as soon as its energy is below $T_0$. The pieces collected in this way have, for $\varepsilon<T_0$, the density

$$
\frac2E+\int_{T_0}^E\frac2{E'}\,\frac{2E}{E'^2}\,dE'
=\frac2E+2E\left(\frac1{T_0^2}-\frac1{E^2}\right)
=\frac{2E}{T_0^2}.
$$

The lower limit is now $T_0$, because atoms below it are no longer allowed to collide. The density does not depend on $\varepsilon$. The number of pieces and their total energy are

$$
\int_0^{T_0}\frac{2E}{T_0^2}\,d\varepsilon=\frac{2E}{T_0},
\qquad
\int_0^{T_0}\varepsilon\,\frac{2E}{T_0^2}\,d\varepsilon
=\frac{2E}{T_0^2}\,\frac{T_0^2}{2}=E .
$$

All the energy is accounted for. The number can be checked separately. Each collision raises the number of moving atoms by one, starting from one. The collisions made by atoms above $T_0$ number $1+\int_{T_0}^E(2E/\varepsilon^2)\,d\varepsilon=2E/T_0-1$, where the first 1 is the primary's first collision. Adding the original atom gives $2E/T_0$ pieces again.

### The worked case without losses

Take $E=1000$ eV and $T_0=10$ eV. At three recoil energies,

$$
F(10\ \mathrm{eV})=\frac{1000}{10^2}=10\ \mathrm{eV}^{-1},\quad
F(100\ \mathrm{eV})=0.1\ \mathrm{eV}^{-1},
$$

and $F(500\ \mathrm{eV})=0.004\ \mathrm{eV}^{-1}$. The totals are

$$
N=\frac{1000}{10}-1=99,\qquad
S=1000\ln100=4605\ \mathrm{eV}.
$$

These were tested against a simulation of 20,000 cascades. It gave each collision a random uniform transfer, followed both atoms while they had more than 10 eV, and made no use of the formula for $F$. It found 99.02 recoils per cascade, with a summed initial energy of 4603 eV. It also found 200.0 pieces below threshold, against $2E/T_0=200$, and a fraction 0.500 of them lay below 5 eV, as a constant density requires.

The number in a band from $a$ to $b$ is $E(1/a-1/b)$. For 10 to 20 eV this is $1000(0.10-0.05)=50$. The bands compare as follows.

| Recoil energy (eV) | Formula | Simulation |
|---|---:|---:|
| 10–20 | 50.00 | 49.98 |
| 20–40 | 25.00 | 25.04 |
| 40–100 | 15.00 | 15.00 |
| 100–200 | 5.00 | 5.02 |
| 200–500 | 3.00 | 2.99 |
| 500–1000 | 1.00 | 0.99 |

Half of the recoils above 10 eV lie within a factor of two of the threshold. The count is therefore sensitive to where the threshold is placed: at fixed $E\gg T_0$, doubling $T_0$ roughly halves it.

Sorting by earlier collisions gives 0.99 recoils for $n=0$, 3.35 for $n=2$, 11.69 for $n=6$, 11.60 for $n=8$ and 8.03 for $n=10$. The simulation agrees with each to within 0.2% of the formula. The recoils just above 10 eV have on average 9.2 earlier collisions on their branch; including the more energetic recoils, with shorter chains, moves the largest contributions to somewhat smaller $n$.

### A fixed binding loss

The loss-free equation lets a struck atom continue with everything it received. Suppose instead that it must spend an energy $U$ to leave its site. It receives $T$, is counted if $T>T_0$, and continues with $T-U$ if this is positive. The arriving atom pays nothing further. Note that the count uses the energy received before $U$ is paid.

Let $N(E)$ now denote the number with this loss, with $N=0$ for $E\le T_0$. The first collision is counted with probability $(E-T_0)/E$. Adding the cascades of the two atoms and multiplying by $E$ gives

$$
E N(E)=E-T_0+\int_{T_0}^E N(E')\,dE'
+\int_{T_0}^{E-U}N(E')\,dE' .
$$

The last integral follows from $E'=T-U$; it is zero when $E-U<T_0$. Differentiation yields $N+EN'$ on the left, where the prime on $N$ is the derivative with respect to energy, and $1+N(E)+N(E-U)$ on the right. Cancelling $N(E)$,

$$
E\,N'(E)=1+N(E-U).
$$

Two limits enclose the answer. For $U=0$ we have $E N'=1+N$, so $1+N$ is proportional to $E$; with $N(T_0)=0$ this returns $N=E/T_0-1$. If $U\ge E-T_0$, no recoil keeps enough energy to make another counted one. Then $N(E-U)=0$ throughout, and integration gives $N=\ln(E/T_0)$, the result for the primary alone.

For any $U\ge0$ the right side is positive, so $N$ increases with energy and $0\le N(E-U)\le N(E)$. Hence $1/E\le N'\le(1+N)/E$. Integrating both inequalities from $T_0$,

$$
\ln\frac E{T_0}\le N(E)\le\frac E{T_0}-1 .
$$

For $U=2$ eV, with $E=1000$ eV and $T_0=10$ eV held fixed, numerical integration of the delay equation gives 83.58. A simulation of 20,000 cascades with the same loss rule also gives 83.58. Relative to the loss-free 99, the ratio is 0.844. A loss of 2 eV is small beside 1000 eV, but it is paid by recoils all along the chain, most of which have energies not far above 10 eV.

### A softer collision law

Real atoms have no sharp edge. Distant encounters transfer small energies more often than the uniform law allows. A simple softer choice gives a transfer probability proportional to $dT/T$.

Part of the earlier result should survive such a change. If the distribution of the fraction $T'/E$ does not depend on $E$, the model has no energy scale of its own, and $F$ must have the form $g(E/T)/T$. Far above $T$, the direct production of recoils at $T$ by one collision is a small source, and the balance reduces to

$$
F(E,T)\simeq\left\langle F(E-T',T)+F(T',T)\right\rangle ,
$$

where the brackets average over transfers. A function linear in $E$ satisfies this for any division of the energy, since the two pieces add up to $E$. If the solution approaches this linear form, then

$$
F(E,T)\simeq\Gamma\,\frac E{T^2},\qquad E\gg T,
$$

with a number $\Gamma$ that depends on how a collision divides the energy. Hard spheres have $\Gamma=1$, and for them the formula holds down to $E=T$. The argument does not prove the approach to linearity for the softer law, so that law was simulated.

The law $dT/T$ would produce infinitely many vanishing transfers, so transfers below 0.05 eV were left out. This cut introduces an energy scale, but one far below $T_0$; its influence was tested by changing it. In 3000 cascades at the same $E$ and $T_0$, the band 10–20 eV held 2.004 times as many recoils as the band 20–40 eV. A $T^{-2}$ spectrum requires a ratio of 2. The first band held 0.610 of the hard-sphere number, and the total above 10 eV was 60.0 instead of 99. Raising the cut to 0.10 eV changed the total by less than 3%. In this model, then, softness leaves the slope between 10 and 40 eV nearly unchanged and lowers the count by about 40%.

### CdTe as a real setting

Cadmium telluride suits the equal-mass assumption. With masses of 112.41 and 127.60 u, the largest fraction of energy that one species can give the other is

$$
\gamma=\frac{4M_{\mathrm{Cd}}M_{\mathrm{Te}}}{(M_{\mathrm{Cd}}+M_{\mathrm{Te}})^2}=0.996 .
$$

A head-on hit between unlike atoms leaves 0.4% of the energy behind, instead of none. This is negligible beside the effects below.

The example represents a 1 keV recoil set moving inside the crystal by an implanted ion of much higher energy. It is assumed to start several cascade radii below the surface, so that the infinite medium is reasonable; cascades that reach the surface need a separate treatment of escape. The values $U=2$ eV, a lattice constant of 0.65 nm and a cascade radius of 2 nm are rough typical ones. The loss-free reference is 99 recoils above 10 eV. The assumption that moves this number most, among those sized here, is the hard-sphere law: the softer law lowers it to about 60. That figure belongs to the model law $dT/T$, not to the actual Cd–Te interaction, so it gives only the rough size of the effect. Neither figure is a measured count, and a recoil above 10 eV is not the same thing as a lasting defect.

Electronic loss can be estimated with the Lindhard partition and Robinson's fit, which are taken over here and not derived. For mean atomic number $Z=50$ and mean mass number $A=120$,

$$
E_{\mathrm n}=\frac{E}{1+k\,g(x)},\qquad
k=0.1334\,\frac{Z^{2/3}}{A^{1/2}},
$$

$$
g(x)=3.4008\,x^{1/6}+0.40244\,x^{3/4}+x .
$$

Here $x=E/E_L$ with $E_L=2Z^2e^2/(4\pi\epsilon_0a)$. The screening length is $a=0.8853\,a_0/(\sqrt2\,Z^{1/3})$, with $a_0$ the Bohr radius. The energy left for atomic collisions is $E_{\mathrm n}\simeq840$ eV, a loss of about 16% of the primary energy. Using it in place of $E$ would give $840/10-1=83$ recoils, but this overstates the effect. $E_{\mathrm n}$ includes the electronic loss of atoms that have already fallen below $T_0$, and that loss removes no counted recoil. The same fit leaves an atom of 10 eV with $E_{\mathrm n}\simeq9.2$ eV. Taking $N+1$ proportional to $E_{\mathrm n}$, with $N(T_0)=0$, gives $840/9.2-1\simeq90$ recoils, a reduction of about 9%. The fit is uncertain for such slow atoms, so this is a size and not a precise correction.

Binding lowers the count by about 16%, electronic loss by about 9% and the softer law by about 40%, each taken separately from the loss-free hard-sphere value. The three factors should not simply be multiplied, because the binding factor depends on the collision law: with the softer law, $U=2$ eV removes about 8% of the recoils rather than 16%.

### When the targets are no longer at rest

Linearity in the number of moving atoms rests on their meeting atoms at rest. The conventional CdTe cell contains eight atoms, so the density is $8/(0.65\ \mathrm{nm})^3=29.1\ \mathrm{nm}^{-3}$. A sphere of radius 2 nm contains

$$
N_{\mathrm a}=29.1\times\frac{4\pi}{3}\,2^3\simeq1000
$$

atoms. The 99 recoils above 10 eV are about 10% of them. At this threshold the recoils are thus a minority of the atoms present, but the cascade is not safely in the dilute limit. How much this changes the count is not calculated here.

Following the cascade to lower energies makes matters worse. The loss-free model has $2E/T_0$ pieces when all have just fallen below $T_0$. They must be few compared with $N_{\mathrm a}$, which gives the condition

$$
\frac{2E}{T_0}\ll N_{\mathrm a}
\quad\Longleftrightarrow\quad
T_0\gg\frac{2E}{N_{\mathrm a}} .
$$

Here $E/N_{\mathrm a}$ is about 1 eV per atom, so $T_0$ must be well above 2 eV. At $T_0=10$ eV there are 200 pieces, one for every five atoms. Near 2 eV the model would set as many atoms moving as the sphere contains, and the independent-cascade equation has lost its basis. This estimate depends strongly on the assumed radius, since $N_{\mathrm a}$ grows as its cube.

The temperature of the solid matters much less. At 300 K, $k_{\mathrm B}T_{\mathrm s}=0.026$ eV, with $T_{\mathrm s}$ the temperature of the solid. This is far below the 10 eV threshold, so the initial thermal motion of the targets can be neglected in this count.

The range of the $T^{-2}$ law is thus bounded on both sides. For hard spheres its upper end is the primary energy itself, where the density stops at $T=E$. For the softer law it holds only for $T\ll E$, and the density falls below the $T^{-2}$ line as $T$ approaches $E$. At its lower end, as $T$ falls, the binding energy takes a growing share of each transfer and the cascade becomes crowded. In the CdTe example both energy scales lie near 2 eV, so the law can hold only for $T$ well above that. A third limit sets in higher. For a screened Coulomb repulsion between such heavy atoms the head-on distance at 10 eV is about 0.22 nm, and the corresponding free path, about 0.23 nm, is shorter than the neighbour distance of 0.28 nm. At 10 to 20 eV an atom thus interacts with several neighbours on lattice sites, and independent two-body collisions with randomly placed targets are only a rough description. Even near 10 eV the binding loss removes a larger share of the recoils than at higher energies, which makes the spectrum there somewhat flatter than $T^{-2}$. The numerical output below gives the remaining values of the comparison.

## Numbers as computed

```
INPUTS
primary energy E = 1000 eV
counting threshold T0 = 10 eV
Cd mass = 112.41 u, Te mass = 127.60 u
rough binding loss = 2.0 eV per struck atom
rough lattice constant = 0.65 nm
rough cascade radius = 2.0 nm
LOSS-FREE HARD SPHERES
F(E,T) at T = 10 eV: 10.0000 per eV
F(E,T) at T = 100 eV: 0.1000 per eV
F(E,T) at T = 500 eV: 0.0040 per eV
marched equation, largest relative error = 2.3e-15
recoils per cascade in each energy band: formula, simulation
  10 to 20 eV: 50.00, 49.98
  20 to 40 eV: 25.00, 25.04
  40 to 100 eV: 15.00, 15.00
  100 to 200 eV: 5.00, 5.02
  200 to 500 eV: 3.00, 2.99
  500 to 1000 eV: 1.00, 0.99
recoils above T0 by earlier collisions n: formula, simulation
  n = 0: 0.990, 0.990
  n = 1: 1.888, 1.888
  n = 2: 3.352, 3.356
  n = 4: 7.804, 7.801
  n = 6: 11.690, 11.702
  n = 8: 11.605, 11.600
  n = 10: 8.026, 8.024
recoils above T0: 99.00, simulation 99.02
sum of initial energies: 4605 eV, simulation 4603 eV
pieces below T0: 200.0, simulation 200.0
fraction of pieces below T0/2, simulation = 0.500
NEGLECTED EFFECTS
largest Cd-Te energy transfer fraction = 0.9960
with binding, recoils above T0 = 83.58, simulation 83.58
binding: number relative to loss-free = 0.844
softer law: recoils above T0 = 60.0
softer law: 10-20 eV count / hard-sphere = 0.610
softer law: 10-20 eV count / 20-40 eV count = 2.004
energy left for atomic collisions = 844 eV
electronic loss fraction = 0.156
recoils above T0 at that reduced energy = 83.4
atom density = 29.1 per nm3
atoms in cascade sphere = 976
mean deposited energy = 1.02 eV per atom
recoils above T0 / atoms in sphere = 0.101
thermal energy kT at 300 K = 0.0259 eV
```
